# Spin Injection from a Ferromagnet into a Semiconductor through a Resistive Interface

## Spin injection across a ferromagnet–semiconductor contact

Take iron whose conductivity is 50% spin polarized and join it to lightly doped n-type GaAs through a perfectly transparent contact. With the rough room-temperature parameters given below, diffusion theory predicts a current polarization in the GaAs of $1.8\times10^{-6}$. Insert an interface resistance of order $10^{-3}\ \Omega\,\mathrm{cm^2}$ that favours one spin, and the prediction rises to 0.40. Give the interface the same resistance parameter but no spin preference, and it falls to $5.6\times10^{-9}$. Resistance can therefore rescue spin injection or ruin it.

### Two spin channels

The ferromagnet F fills $x<0$ and the non-magnetic semiconductor N fills $x>0$. Both are much thicker than their spin diffusion lengths. Spins are collinear, and $s=\pm$ labels up and down along one fixed axis. Let $\mu_s$ be the electrochemical energy of electrons of spin $s$, whose charge is $-e$, and let $j_s$ be the conventional current density along $+x$. Electrons drift down the gradient of $\mu_s$, and their negative charge reverses the sign of the current:

$$j_s=\frac{\sigma_s}{e}\mu_s',\qquad \sigma_s=e^2\nu_sD_s,\qquad \nu_s=\frac{\partial n_s}{\partial\mu_s}. \tag{1}$$

The second relation is the Einstein relation, with $D_s$ the diffusivity. Electron injection from F into N has $j=j_++j_-<0$. Define

$$\sigma=\sigma_++\sigma_-,\quad \beta=\frac{\sigma_+-\sigma_-}{\sigma},\quad \Delta=\mu_+-\mu_-,\quad P(x)=\frac{j_+-j_-}{j}. \tag{2}$$

In N, $\beta=0$. The injected polarization is $P\equiv P(0)$.

Suppose that spin up has an excess density $\delta n$. Local charge neutrality requires a deficit $\delta n$ of spin down. The electrostatic energy is common to both spins and cancels in $\Delta$, so

$$\Delta=\frac{\delta n}{\nu_+}+\frac{\delta n}{\nu_-}=\delta n\,\frac{\nu_++\nu_-}{\nu_+\nu_-}. \tag{3}$$

Let the excess relax at the rate $\delta n/\tau$, which defines the spin lifetime $\tau$. The net number of up-to-down flips per volume and time is then

$$\frac{\delta n}{\tau}=\Gamma\Delta,\qquad \Gamma=\frac{\nu_+\nu_-}{(\nu_++\nu_-)\tau}. \tag{4}$$

The particle flux of spin $s$ is $-j_s/e$. In steady state the up flux loses $\Gamma\Delta$ per unit length and the down flux gains it:

$$j_+'=e\Gamma\Delta,\qquad j_-'=-e\Gamma\Delta. \tag{5}$$

The total current $j$ is therefore uniform. Differentiating (1) and inserting (5) gives $\mu_+''=e^2\Gamma\Delta/\sigma_+$ and $\mu_-''=-e^2\Gamma\Delta/\sigma_-$. Their difference is

$$\Delta''=\frac{\Delta}{\lambda^2},\qquad \frac1{\lambda^2}=e^2\Gamma\frac{\sigma}{\sigma_+\sigma_-}. \tag{6}$$

Substituting $\sigma_s=e^2\nu_sD_s$ and (4), all factors of $e$ cancel:

$$\lambda^2=\tau\,\frac{(\nu_++\nu_-)D_+D_-}{\nu_+D_++\nu_-D_-}. \tag{7}$$

In N the two spins are equivalent and $\lambda_N^2=D\tau$.

### The spin current on each side

From (1), $ej=\sigma_+\mu_+'+\sigma_-\mu_-'$. Replacing $\mu_-'$ by $\mu_+'-\Delta'$ gives $\mu_+'=(ej+\sigma_-\Delta')/\sigma$, and hence

$$j_\pm=\frac{\sigma_\pm}{\sigma}j\pm\frac{\sigma_+\sigma_-}{e\sigma}\Delta'. \tag{8}$$

Since $\sigma_\pm=\sigma(1\pm\beta)/2$, the product $\sigma_+\sigma_-$ equals $\sigma^2(1-\beta^2)/4$. Subtracting the two currents in (8),

$$jP(x)=\beta j+\frac{\sigma(1-\beta^2)}{2e}\Delta'. \tag{9}$$

The solutions of (6) that vanish far from the contact are $\Delta=\Delta_Fe^{x/\lambda_F}$ in F and $\Delta=\Delta_Ne^{-x/\lambda_N}$ in N. Introduce the spin resistances, which are resistances times area:

$$r_F=\frac{\lambda_F}{\sigma_F(1-\beta^2)},\qquad r_N=\frac{\lambda_N}{\sigma_N}. \tag{10}$$

If no spins flip inside the interface, $j_+$ and $j_-$ are each continuous, so both sides share the same $P$ at $x=0$. Equation (9) then gives

$$\Delta_F=2er_F(P-\beta)j,\qquad \Delta_N=-2er_NPj. \tag{11}$$

The polarization relaxes towards $\beta$ in the metal, as $P(x)=\beta+(P-\beta)e^{x/\lambda_F}$, and towards zero in the semiconductor, as $P(x)=Pe^{-x/\lambda_N}$.

Equation (11) contains the conductivity mismatch. Maintaining a polarized current in N requires a splitting proportional to $r_N$. At a transparent contact the same splitting exists in F, where the small $r_F$ lets it drive a large spin current back into the metal. That backflow cancels nearly all of the polarization.

### A spin-selective interface

Let each spin cross an areal resistance $r_s$, written as

$$r_\pm=2r_b(1\mp\gamma),\qquad \mu_s(0^+)-\mu_s(0^-)=er_sj_s. \tag{12}$$

For $\gamma>0$ spin up crosses more easily. Subtract the two interface laws, using $j_\pm=j(1\pm P)/2$:

$$\begin{aligned}\Delta_N-\Delta_F&=e\,r_bj\left[(1-\gamma)(1+P)-(1+\gamma)(1-P)\right]\\&=2er_b(P-\gamma)j.\end{aligned}\tag{13}$$

Insert (11) and divide by $2ej$:

$$-r_NP-r_F(P-\beta)=r_b(P-\gamma).$$

Collecting the terms in $P$ gives the injected polarization,

$$P=\frac{\beta r_F+\gamma r_b}{r_F+r_b+r_N}. \tag{14}$$

This is a weighted mean of the three polarizations $\beta$, $\gamma$ and 0 that the metal, the interface and the semiconductor favour, with their resistances as weights. The sign of $j$ has dropped out: in linear response, electron injection and extraction have the same $P$.

For a transparent contact,

$$P_0=\frac{\beta r_F}{r_F+r_N}\simeq\beta\frac{r_F}{r_N}\qquad(r_F\ll r_N). \tag{15}$$

To see when added resistance helps, differentiate (14) with every other parameter held fixed:

$$\frac{\partial P}{\partial r_b}=\frac{\gamma(r_F+r_N)-\beta r_F}{(r_F+r_b+r_N)^2}=\frac{(\gamma-P_0)(r_F+r_N)}{(r_F+r_b+r_N)^2}. \tag{16}$$

For positive $\beta$ and $\gamma$, resistance raises $P$ if $\gamma>P_0$. A non-selective interface has $\gamma=0$ and lowers it. When $r_b$ far exceeds both $r_F$ and $r_N$, $P$ tends to $\gamma$. The interface then sets the polarization, and the bulk value $\beta$ no longer matters.

Solving (14) for the resistance that yields a target $P_*$ between $P_0$ and $\gamma$ gives

$$r_b^*=\frac{P_*(r_F+r_N)-\beta r_F}{\gamma-P_*}. \tag{17}$$

For $P_*=\gamma/2$ this becomes $r_b^*=r_N+r_F(1-2\beta/\gamma)$, which is close to $r_N$ when the mismatch is strong and $\beta/\gamma$ is of order one. The interface must therefore match the semiconductor's spin resistance, not its total resistance.

### The electrical price

The conductivity-weighted energy $\bar\mu=(\sigma_+\mu_++\sigma_-\mu_-)/\sigma$ has the uniform slope $ej/\sigma$ in each material. Its jump at $x=0$, divided by $ej$, is thus the contact resistance $R_c$ left after the bulk resistances are subtracted. Since $\mu_\pm=\bar\mu\pm(1\mp\beta)\Delta/2$, we have $\mu_++\mu_-=2\bar\mu-\beta\Delta$. Adding the two laws in (12), with $\beta=0$ in N, gives

$$2(\bar\mu_N-\bar\mu_F)+\beta\Delta_F=e(r_+j_++r_-j_-)=2er_b(1-\gamma P)j.$$

With $\Delta_F$ from (11),

$$R_c=r_b(1-\gamma P)+\beta r_F(\beta-P). \tag{18}$$

For a dominant interface $P\to\gamma$ and $R_c\to r_b(1-\gamma^2)$. This equals $r_+r_-/(r_++r_-)$, the two interface channels in parallel.

### Iron on n-type GaAs

The following inputs are rough typical values, used here at 300 K; the spin diffusion length of iron is taken from low-temperature measurements. For iron, the resistivity is $10\ \mu\Omega\,\mathrm{cm}$, $\lambda_F=8.5$ nm and $\beta=0.5$. For GaAs, the electron density is $n=5\times10^{16}\ \mathrm{cm^{-3}}$, the mobility $u=4000\ \mathrm{cm^2/Vs}$ and the spin lifetime 0.10 ns. The interface has $r_b=10^{-3}\ \Omega\,\mathrm{cm^2}$ and $\gamma=0.4$, and the current density has magnitude $10\ \mathrm{A/cm^2}$.

For non-degenerate electrons $D=uk_BT/e=4000\times0.02585=103\ \mathrm{cm^2/s}$. Therefore

$$\lambda_N=\sqrt{103.4\times10^{-10}}\ \mathrm{cm}=1.02\times10^{-4}\ \mathrm{cm},\qquad \sigma_N=enu=32.0\ \mathrm{S/cm}.$$

The two spin resistances follow from (10):

$$r_N=\frac{1.017\times10^{-4}}{32.04}=3.17\times10^{-6}\ \Omega\,\mathrm{cm^2},$$
$$r_F=\frac{10^{-5}\times8.5\times10^{-7}}{0.75}=1.13\times10^{-11}\ \Omega\,\mathrm{cm^2}.$$

Their ratio is $2.8\times10^5$, which explains the tiny polarization of the transparent contact. With the interface,

$$P=\frac{0.5(1.13\times10^{-11})+0.4(10^{-3})}{10^{-3}+3.17\times10^{-6}+1.13\times10^{-11}}=0.399.$$

As a test, equations (1), (4), (5) and (12) were discretized as a two-channel resistor network with these inputs. It gave 0.39873, the same as (14) to the digits printed. Because the interface dominates here, this checks the bulk terms only weakly. Six further contacts with other parameters, some with $r_b$ comparable to $r_N$, agreed with (14) and (18) to a relative error below $10^{-4}$.

Now vary $r_b$ with $\gamma$ and the bulk parameters fixed. At $10^{-8}$, $10^{-6}$ and $10^{-4}\ \Omega\,\mathrm{cm^2}$, $P$ is 0.0013, 0.096 and 0.388. The first value lies on the linear rise $P\simeq\gamma r_b/r_N$; the last is close to saturation. The first is only a formal result of diffusion theory. The one-way thermal flux $n\bar v/4$ of electrons with mean speed $\bar v$ sets a resistance scale $4k_BT/(e^2n\bar v)\approx3\times10^{-7}\ \Omega\,\mathrm{cm^2}$ for GaAs of this density, and a real contact cannot lie far below it. The perfectly transparent contact is an idealization for the same reason. By (17), half of $\gamma$ is reached at $r_b=3.17\times10^{-6}\ \Omega\,\mathrm{cm^2}$. The chosen interface is some 300 times more resistive than that, so it buys little extra polarization for its resistance. Equation (18) gives $R_c=8.4\times10^{-4}\ \Omega\,\mathrm{cm^2}$ and a contact voltage of 8.4 mV.

A more strongly polarized metal offers another route, because (10) contains the factor $1/(1-\beta^2)$. Even with $\sigma_F$ and $\lambda_F$ held fixed, however, $r_F=r_N$ would require $1-\beta^2=2.7\times10^{-6}$. If $\sigma_F$ and the flip coefficient $\Gamma$ are held fixed instead, (6) makes $\lambda_F$ shrink as $\sqrt{1-\beta^2}$, and the requirement tightens to about $10^{-11}$.

### Drift in the semiconductor

Linear response ignores the way an electric field carries the spin density itself. For non-degenerate N, let $q=n_+-n_-=2\delta n$, with the total density $n$ fixed by neutrality. The drift and diffusion currents of the two spins differ by

$$jP(x)=euEq+eDq'. \tag{19}$$

Equations (4) and (5) give $(j_+-j_-)'=2e\delta n/\tau=eq/\tau$. Hence $Dq''+uEq'=q/\tau$. Insert $q=q_0e^{-x/\ell}$, divide by $D$, and use $u/D=e/k_BT$:

$$\frac1{\ell^2}-\frac{eE}{k_BT}\frac1\ell-\frac1{\lambda_N^2}=0. \tag{20}$$

The decaying solution has

$$\frac1\ell=\frac{eE}{2k_BT}+\sqrt{\left(\frac{eE}{2k_BT}\right)^2+\frac1{\lambda_N^2}}.$$

At the interface, (19) becomes

$$jP=-eDq_0\left(\frac1\ell-\frac{eE}{k_BT}\right)\equiv-\frac{eDq_0}{L},$$
$$\frac1L=-\frac{eE}{2k_BT}+\sqrt{\left(\frac{eE}{2k_BT}\right)^2+\frac1{\lambda_N^2}}. \tag{21}$$

For $|q_0|\ll n$, $\Delta_N=k_BT\ln(n_+/n_-)\simeq2k_BTq_0/n$. Eliminating $q_0$ and using $\sigma_N=e^2nD/k_BT$ yields $\Delta_N=-2e(L/\sigma_N)Pj$. This is (11) with $r_N$ replaced by $L/\sigma_N$.

Injection has $E<0$, so $L<\lambda_N$: the field carries spins away from the contact and reduces the mismatch. Extraction has $E>0$ and increases it. In the example $|E|=0.31$ V/cm, and injection reduces $r_N$ by only 0.06%. The spin splitting at the contact is 0.025 meV and $|q_0|/n=4.9\times10^{-4}$, so the small-spin-density expansion is justified here.

### Which approximations matter

Equation (14) shows how far errors in $r_N$ can propagate. With the other parameters fixed,

$$\frac{\delta P}{P}\simeq-\frac{r_N}{r_F+r_b+r_N}\frac{\delta r_N}{r_N}, \tag{22}$$

where the prefactor is about 0.003 in the example. Partial degeneracy raises the Einstein ratio by 4%, yet changes $P$ by only $-2.5\times10^{-5}$. The GaAs mean free path, 63 nm, is 6% of $\lambda_N$, so diffusion is a reasonable description there. In iron, $\lambda_F=8.5$ nm may not be much longer than the electron mean free path, so the diffusive value of $r_F$ is less secure, but making $r_F$ ten times larger changes $P$ by $10^{-8}$. This insensitivity belongs to the resistive contact; for a transparent one, (15) makes $P_0$ proportional to $r_F$.

The interface itself is less secure. A Schottky barrier 0.8 eV high, crossed by thermionic emission alone, would have a resistance near $10^6\ \Omega\,\mathrm{cm^2}$. The chosen $r_b$ therefore needs tunnelling through a barrier narrowed by heavy doping. A WKB estimate with a parabolic depletion barrier, no image force and a neutral doped reservoir behind it asks for about $7\times10^{18}\ \mathrm{cm^{-3}}$, or $4\times10^{18}\ \mathrm{cm^{-3}}$ if the barrier is 0.6 eV. The depletion width in the first case is 14 nm. The peak field there is 1.4 MV/cm. These are order-of-magnitude guides. A two-band dispersion in the gap together with the image force lowers the two dopings by about 20%, to $5.5\times10^{18}$ and $3.1\times10^{18}\ \mathrm{cm^{-3}}$, while a smooth instead of a sharp depletion edge raises the resistance at fixed doping about threefold. None of these estimates predicts $\gamma$.

The undepleted part of such a layer also flips spins. Let it have thickness $t$, much less than its spin diffusion length, total density of states $\nu_d$ and lifetime $\tau_d$. For equivalent spins (4) gives $\Gamma_d=\nu_d/4\tau_d$. With $\Delta\simeq\Delta_N$ throughout the layer, integrating (5) across it gives

$$(P_{\rm past}-P)j=2e\Gamma_dt\Delta_N,\qquad \Delta_N=-2er_NP_{\rm past}j.$$

Therefore

$$P_{\rm past}=\frac{P}{1+y},\qquad y=4e^2\Gamma_dtr_N=\frac{e^2\nu_dt\,r_N}{\tau_d}. \tag{23}$$

At the barrier, $\Delta_N=-2e[r_N/(1+y)]Pj$, so $P$ there follows from (14) with $r_N/(1+y)$ in place of $r_N$. One undepleted nanometre at the higher doping, with the lifetime kept at 0.10 ns, has $y=0.027$ and leaves $P_{\rm past}=0.388$. If the lifetime in that nanometre were ten times shorter, $y$ would be 0.27 and $P_{\rm past}$ about 0.31. A shorter lifetime is the expected case, because D'yakonov–Perel relaxation grows steeply with electron energy and the Fermi energy at this doping is about 0.2 eV. These numbers illustrate a uniform slab with the full doped-layer density. The screening length at this doping is a few nanometres, so in a real layer the electrons spread beyond such a slab. The ratio $\nu_dt/\tau_d$ in (23) must then be replaced by the integral, over the actual electron profile, of the excess of $\nu/\tau$ above its value in the lightly doped bulk. For a 15 nm layer at this doping, a self-consistent Thomas–Fermi profile with a uniform lifetime of 0.10 ns gives $y\approx0.16$, six times the slab value, and $P_{\rm past}\approx0.34$. So thin a layer is also no neutral reservoir: its WKB resistance is 6 to 10 times the chosen $r_b$.

Real Fe/GaAs contacts do use thin, heavily doped layers to narrow the Schottky barrier, and the doping estimated above is in a realistic range. The values of $r_b$ and $\gamma$ remain assumptions of the example: they depend on the interface and on bias. Spin flips at the interface and in undepleted doped material break the continuity assumed in (11), and (23) shows that this can matter far more than the bulk corrections. The contact voltage is also about a third of the thermal voltage, 25.9 mV, so a constant $r_s$ is an approximation. In the WKB model above the resistance changes by about 3% at this bias, but that model says nothing about how $\gamma$ changes. In this saturated regime a bias-induced change in $\gamma$ passes almost in full to $P$. Within the model, a large polarization beyond the doped layer thus calls for $r_b$ several times $r_N$, a large $\gamma$ at the operating bias, and a spin-flip load $y$ well below one. The numerical output below lists the inputs and the main results.

## Table of computed values

```
test: worst relative error of P = 6.7e-05
test: worst relative error of R_c = 5.0e-05
INPUTS (rough typical values)
temperature = 300 K
Fe resistivity = 10.0 uohm cm
Fe spin length = 8.5 nm
Fe beta = 0.50; interface gamma = 0.40
GaAs electron density = 5.0e+16 cm^-3
GaAs mobility = 4000 cm2/Vs
GaAs spin lifetime = 0.10 ns
GaAs mass = 0.067 m_e
GaAs permittivity = 12.9 eps0
interface r_b = 1.0e-03 ohm cm2
current density = 10.0 A/cm2
RESULTS
GaAs diffusivity = 103.4 cm2/s
GaAs conductivity = 32.04 S/cm
GaAs spin length = 1017 nm
r_F = 1.133e-11 ohm cm2
r_N = 3.173e-06 ohm cm2
r_N/r_F = 2.800e+05
P, transparent contact = 1.786e-06
P at r_b = 1e-08 ohm cm2: 0.00126
P at r_b = 1e-07 ohm cm2: 0.01222
P at r_b = 1e-06 ohm cm2: 0.09584
P at r_b = 1e-05 ohm cm2: 0.30364
P at r_b = 1e-04 ohm cm2: 0.38770
P at example r_b = 0.39873 (network 0.39873)
P at example r_b but gamma = 0: 5.649e-09
r_b needed for P = gamma/2: 3.173e-06 ohm cm2
contact resistance R_c = 8.405e-04 ohm cm2
contact voltage = 8.41 mV
spin splitting in GaAs at x=0 = 0.0253 meV
spin density / electron density = 4.89e-04
1-beta^2 needed for r_F = r_N: 2.68e-06
NEGLECTED EFFECTS
thermal voltage kT/e = 25.85 mV
field in GaAs = 0.312 V/cm
drift: r_N factor 0.99939
drift: change of P = 7.7e-07
degeneracy: Einstein-ratio factor = 1.0405
degeneracy: change of P = -2.5e-05
ten times larger r_F: change of P = 1.0e-08
GaAs mean free path = 63 nm
WKB doping for r_b, 0.8 eV barrier: 7.1e+18 cm^-3
WKB doping for r_b, 0.6 eV barrier: 3.8e+18 cm^-3
depletion width, 0.8 eV barrier = 14.2 nm
peak barrier field = 1.4 MV/cm
thermionic-only resistance = 9.8e+05 ohm cm2
spin load of 1 nm undepleted doped layer = 0.0269 /r_N
P past that 1 nm layer = 0.3883
```
